# Primitive rings in periodic oxide networks and their sensitivity to bond cutoff: a numerical check

```python
# Result under test: a cycle of a bond network is primitive (cannot be split
# into two shorter cycles) exactly when all its antipodal atoms are as far
# apart in the network as along the cycle. With lattice-image labels on bonds
# this finds the rings of an infinite periodic oxide and their response to
# the bond cutoff.
# Symbols: n = metal atoms in a ring (2n bonds), Rn = n-rings per metal atom,
# p = probability that a lattice neighbour pair lies within the cutoff,
# W = shortest closed walk with a net lattice translation.
# An atom image is one integer: atom index + N * packed cell translation.
import itertools
from collections import Counter, defaultdict
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import dijkstra, shortest_path
from scipy.spatial.distance import cdist
from scipy.special import erf

BASE = 64            # packing base, larger than any translation range used
BOND = 2.09          # angstrom, rough Ni-O distance
SIGMA = 0.15         # angstrom, static displacement per component
SIZE = 6             # lattice sites along each cell edge
VACANCIES = 4        # missing oxygens per cell


def make_cell(size, vacancies, sigma, seed, thermal=(0.0, 0.0), relax=0.0):
    rng = np.random.default_rng(seed)
    sites = np.array(list(np.ndindex(size, size, size)))
    metal = sites.sum(axis=1) % 2 == 0
    gone = rng.choice(np.flatnonzero(~metal), vacancies, replace=False)
    pos = sites * BOND + sigma * rng.normal(size=sites.shape)
    width = np.where(metal, thermal[0], thermal[1])[:, None]
    pos = pos + width * rng.normal(size=sites.shape)
    for v in gone:
        step = sites - sites[v]
        step = step - size * np.round(step / size)
        near = np.abs(step).sum(axis=1) == 1
        pos[near] += relax * step[near]
    keep = np.ones(len(sites), bool)
    keep[gone] = False
    return pos[keep] / (size * BOND), metal[keep], sites[keep]


def network(frac, cell, metal, cutoff):
    frac = frac % 1.0
    count = len(frac)
    heights = 1 / np.linalg.norm(np.linalg.inv(cell), axis=0)
    reach = np.floor(1 + cutoff / heights).astype(int)
    m, o = np.flatnonzero(metal), np.flatnonzero(~metal)
    nbrs = [[] for _ in range(count)]
    for t in itertools.product(*[range(-int(k), int(k) + 1) for k in reach]):
        vec = (frac[o][None] + np.array(t) - frac[m][:, None]) @ cell
        shift = count * (t[0] + BASE * (t[1] + BASE * t[2]))
        for a, b in np.argwhere((vec ** 2).sum(axis=2) < cutoff ** 2):
            i, j = int(m[a]), int(o[b])
            nbrs[i].append(j + shift)
            nbrs[j].append(i - shift)
    return nbrs


def distances(nbrs, root, depth):
    count, dist, shell = len(nbrs), {root: 0}, [root]
    for level in range(1, depth + 1):
        following = []
        for c in shell:
            i = c % count
            for q in nbrs[i]:
                image = q + c - i
                if image not in dist:
                    dist[image] = level
                    following.append(image)
        shell = following
    return dist


def canonical(ring, count):
    low = min(c % count for c in ring)
    return min(tuple(sorted(c - a + low for c in ring))
               for a in ring if a % count == low)


def primitive_rings(nbrs, metal, half_max):
    count = len(nbrs)
    dist = [distances(nbrs, i, half_max) for i in range(count)]
    rings = {n: set() for n in range(2, half_max + 1)}
    for root in np.flatnonzero(metal).tolist():
        level, paths = dist[root], [(root,)]
        for n in range(1, half_max + 1):
            longer = []
            for path in paths:
                i = path[-1] % count
                base = path[-1] - i
                for q in nbrs[i]:
                    c = q + base
                    # the root is the lowest-index metal of its ring
                    if level[c] == n and (n % 2 or c % count >= root):
                        longer.append(path + (c,))
            paths = longer
            if n < 2:
                continue
            groups = defaultdict(list)
            for path in paths:
                groups[path[-1]].append(path)
            for group in groups.values():
                for a, b in itertools.combinations(group, 2):
                    for k in range(1, n):
                        x = a[k]
                        i = x % count
                        if dist[i].get(b[n - k] - x + i) != n:
                            break
                    else:
                        rings[n].add(canonical(a + b[1:-1], count))
    return rings


def sizes(rings):
    return {n: len(found) for n, found in rings.items()}


# --- three definitions compared on every cycle of random graphs
rng = np.random.default_rng(11)
verdicts = Counter()
for _ in range(10):
    nodes = 10
    pairs = list(itertools.combinations(range(nodes), 2))
    adj = np.zeros((nodes, nodes))
    for e in rng.choice(len(pairs), 14, replace=False):
        i, j = pairs[e]
        adj[i, j] = adj[j, i] = 1
    dist = shortest_path(adj, unweighted=True)
    stack = [(s,) for s in range(nodes)]
    while stack:
        path = stack.pop()
        for q in np.flatnonzero(adj[path[-1]]).tolist():
            if q > path[0] and q not in path:
                stack.append(path + (q,))
            if q != path[0] or len(path) < 3 or path[1] > path[-1]:
                continue
            length = len(path)
            full = all(dist[path[i], path[j]] == min(j - i, length - j + i)
                       for i, j in itertools.combinations(range(length), 2))
            half = length // 2
            antipodal = all(dist[path[k], path[(k + half) % length]] == half
                            for k in range(length))
            off = [v for v in range(nodes) if v not in path]
            split = False
            for i, j in itertools.combinations(range(length), 2):
                keep = [path[i], path[j]] + off
                link = shortest_path(adj[np.ix_(keep, keep)],
                                     unweighted=True)[0, 1]
                if link + j - i < length and link + length - j + i < length:
                    split = True
                    break
            assert full == antipodal == (not split)
            verdicts[full] += 1
assert verdicts[True] > 5 and verdicts[False] > 5

# --- periodic search against brute force on an open patch of images
frac, metal, sites = make_cell(4, 2, SIGMA, 7)
edge = 4 * BOND
small = primitive_rings(network(frac, edge * np.eye(3), metal, 2.5), metal, 4)
moved = primitive_rings(network(frac + np.array([0.37, 0.61, 0.13]),
                                edge * np.eye(3), metal, 2.5), metal, 4)
assert sizes(small) == sizes(moved)
images = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
patch = np.concatenate([(frac % 1.0 + t) * edge for t in images])
kind = np.tile(metal, len(images))
linked = (cdist(patch, patch) < 2.5) & (kind[:, None] != kind[None])
patch_dist = dijkstra(csr_matrix(linked.astype(float)), unweighted=True,
                      limit=5.0)
links = [np.flatnonzero(row).tolist() for row in linked]
brute_total = Counter()
for site in ((1, 1, 2), (2, 2, 2)):
    atom = int(np.flatnonzero((sites == site).all(axis=1))[0])
    root = atom + 13 * len(frac)
    home = patch_dist[root].tolist()
    brute, stack = Counter(), [(root,)]
    while stack:
        path = stack.pop()
        length = len(path)
        for q in links[path[-1]]:
            if q == root:
                if length >= 4 and path[1] < path[-1] and all(
                        patch_dist[path[i], path[j]]
                        == min(j - i, length - j + i) for i, j in
                        itertools.combinations(range(length), 2)):
                    brute[length // 2] += 1
            elif length < 8 and q not in path and home[q] <= 8 - length:
                stack.append(path + (q,))
    for n in (2, 3, 4):
        through = sum(c % len(frac) == atom for r in small[n] for c in r)
        assert through == brute[n]
    brute_total += brute

# --- perfect rock salt: two-atom cell, large cell, folded large cell
fcc = BOND * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
two = np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
two_metal = np.array([True, False])
unit = sizes(primitive_rings(network(two, fcc, two_metal, 2.5), two_metal, 5))
assert unit == {2: 6, 3: 8, 4: 0, 5: 0}
box = SIZE * BOND * np.eye(3)
frac, metal, sites = make_cell(SIZE, 0, 0.0, 0)
perfect_net = network(frac, box, metal, 2.5)
atoms, metals = len(frac), int(metal.sum())
perfect = primitive_rings(perfect_net, metal, 4)
assert sizes(perfect) == {n: unit[n] * metals for n in (2, 3, 4)}
folded = [[c % atoms for c in row] for row in perfect_net]
torus = sizes(primitive_rings(folded, metal, 4))
assert torus[2] == 6 * metals and torus[3] == 9 * metals


# --- elementary changes of the perfect network
def edited(nbrs, changes, add):
    new, count = [list(row) for row in nbrs], len(nbrs)
    for i, q in changes:
        j = q % count
        for row, item in ((new[i], q), (new[j], i - q + j)):
            row.append(item) if add else row.remove(item)
    return new


def balance(new):
    lost = {n: len(perfect.get(n, set()) - new[n]) for n in new}
    gained = {n: len(new[n] - perfect.get(n, set())) for n in new}
    return lost, gained


def index_of(site):
    return int(np.flatnonzero((sites == site).all(axis=1))[0])


ni, vac, far = index_of((2, 2, 2)), index_of((2, 2, 3)), index_of((3, 3, 3))
events = {
    "missing bond": balance(primitive_rings(
        edited(perfect_net, [(ni, vac)], False), metal, 4)),
    "O vacancy": balance(primitive_rings(
        edited(perfect_net, [(vac, q) for q in perfect_net[vac]], False),
        metal, 5)),
    "false diagonal": balance(primitive_rings(
        edited(perfect_net, [(ni, far)], True), metal, 4))}
lost, gained = events["missing bond"]
assert (lost[2], lost[3], gained[2], gained[3]) == (4, 8, 0, 6)
lost, gained = events["O vacancy"]
assert (lost[2], lost[3], gained[2], gained[3], gained[4]) == (12, 24, 0, 0, 3)
lost, gained = events["false diagonal"]
assert (lost[2], lost[3], gained[2]) == (0, 3, 6)

# --- random bond deletion against the dilution formulas
bonds = [(i, q) for i in np.flatnonzero(metal).tolist()
         for q in perfect_net[i]]
keep_p, samples = 0.9, []
for _ in range(20):
    cut = [b for b, u in zip(bonds, rng.random(len(bonds))) if u > keep_p]
    found = sizes(primitive_rings(edited(perfect_net, cut, False), metal, 3))
    samples.append([found[2] / metals, found[3] / metals])
samples = np.array(samples)


def dilution(p):
    return np.array([6 * p ** 4, p ** 6 * (44 - 36 * p)])


mean = samples.mean(axis=0)
error = samples.std(axis=0, ddof=1) / np.sqrt(len(samples))
assert np.all(np.abs(mean - dilution(keep_p)) < 4 * error)


# --- probability that a displaced pair lies within the cutoff
def within(r, b, s):
    return (0.5 * (erf((r + b) / (np.sqrt(2) * s))
                   + erf((r - b) / (np.sqrt(2) * s)))
            - s / (b * np.sqrt(2 * np.pi))
            * (np.exp(-(r - b) ** 2 / (2 * s * s))
               - np.exp(-(r + b) ** 2 / (2 * s * s))))


def density(r, b, s):
    return r / (b * s * np.sqrt(2 * np.pi)) * (
        np.exp(-(r - b) ** 2 / (2 * s * s))
        - np.exp(-(r + b) ** 2 / (2 * s * s)))


def within_quad(r, b, s):
    return quad(lambda z: np.exp(-(z - b) ** 2 / (2 * s * s))
                / (s * np.sqrt(2 * np.pi))
                * (1 - np.exp(-(r * r - z * z) / (2 * s * s))), -r, r,
                points=[b] if b < r else None, epsabs=1e-12)[0]


spread = np.sqrt(2) * SIGMA
for r in (2.4, 2.8, 3.2):
    for b in (BOND, np.sqrt(3) * BOND):
        assert abs(within(r, b, spread) - within_quad(r, b, spread)) < 1e-8
        slope = (within_quad(r + 1e-3, b, spread)
                 - within_quad(r - 1e-3, b, spread)) / 2e-3
        assert abs(slope - density(r, b, spread)) < 1e-4
corners = BOND * np.array([[0, 0, 0], [1, 0, 0], [1, 1, 0], [0, 1, 0]])
shaken = corners + SIGMA * rng.normal(size=(200000, 4, 3))
sides = np.linalg.norm(shaken - np.roll(shaken, 1, axis=1), axis=2)
square_sampled = (sides < 2.5).all(axis=1).mean()
square_formula = within(2.5, BOND, spread) ** 4
assert abs(square_sampled - square_formula) < 0.01

# --- disordered NiO: scan of the cutoff
seeds = (1, 2)
cells = [make_cell(SIZE, VACANCIES, SIGMA, seed) for seed in seeds]
cuts = [round(2.4 + 0.1 * k, 1) for k in range(9)]
nets = {r: [network(f, box, m, r) for f, m, _ in cells] for r in cuts}
scan = {r: [primitive_rings(net, c[1], 4) for net, c in zip(nets[r], cells)]
        for r in cuts}
total_metals = metals * len(cells)


def per_metal(results, n):
    return sum(len(rings[n]) for rings in results) / total_metals


oxygens = metals - VACANCIES
both = oxygens * (oxygens - 1) / (metals * (metals - 1))
triple = both * (oxygens - 2) / (metals - 2)
table = []
for r in cuts:
    p1 = within(r, BOND, spread)
    p2 = within(r, np.sqrt(3) * BOND, spread)
    z = sum(len(net[i]) for net, c in zip(nets[r], cells)
            for i in np.flatnonzero(c[1])) / total_metals
    z_formula = (6 * p1 + 8 * p2) * oxygens / metals
    assert abs(z - z_formula) < 0.2
    formula = dilution(p1) * np.array([both, triple])
    counted = [per_metal(scan[r], n) for n in (2, 3, 4)]
    if r <= 2.8:     # statistical tolerance for two finite cells
        assert np.all(np.abs(np.array(counted[:2]) / formula - 1) < 0.15)
    table.append((r, z, z_formula, counted, formula))

windows = []
for mid in (2.5, 2.8, 3.1):
    lo, hi = round(mid - 0.1, 1), round(mid + 0.1, 1)
    for k in range(len(cells)):
        narrow, wide = nets[lo][k], nets[hi][k]
        count = len(wide)
        assert scan[lo][k][2] <= scan[hi][k][2]
        for n in (2, 3, 4):
            for ring in scan[hi][k][n]:
                members = set(ring)
                old = all(q in narrow[c % count] for c in ring
                          for q in wide[c % count]
                          if q + c - c % count in members)
                assert not old or ring in scan[lo][k][n]
    for n in (2, 3, 4):
        lost = sum(len(a[n] - b[n]) for a, b in zip(scan[lo], scan[hi]))
        gained = sum(len(b[n] - a[n]) for a, b in zip(scan[lo], scan[hi]))
        union = sum(len(a[n] | b[n]) for a, b in zip(scan[lo], scan[hi]))
        middle = sum(len(a[n]) for a in scan[mid])
        windows.append((mid, n, lost, gained,
                        100 * (gained - lost) / max(middle, 1),
                        100 * (lost + gained) / max(union, 1)))

# --- folded search on the disordered cell
net, cell_metal = nets[2.8][0], cells[0][1]
count = len(net)
winding = min(d for i in range(count)
              for c, d in distances(net, i, 6).items()
              if c % count == i and c != i)
fold_rings = primitive_rings([[c % count for c in row] for row in net],
                             cell_metal, 4)
for n in (2, 3, 4):
    if 2 * n < winding:
        assert fold_rings[n] == {tuple(sorted(c % count for c in ring))
                                 for ring in scan[2.8][0][n]}

# --- neglected effects
kelvin = 300.0
kt = const.k * kelvin / const.e
mass = {"Ni": 58.69, "O": 16.00}          # atomic mass units
mode = {"Ni": 0.020, "O": 0.045}          # eV, rough mode energies
thermal, frozen = {}, {}
for name in mass:
    h2m = const.hbar ** 2 / (mass[name] * const.atomic_mass) / const.e * 1e20
    thermal[name] = np.sqrt(h2m / (2 * mode[name])
                            / np.tanh(mode[name] / (2 * kt)))
    # independent road: thermal sum over oscillator levels
    levels = np.arange(400)
    weight = np.exp(-levels * mode[name] / kt)
    level_sum = (weight * (levels + 0.5)).sum() / weight.sum()
    assert abs(thermal[name] ** 2 / (h2m / mode[name] * level_sum) - 1) < 1e-8
    frozen[name] = mode[name] ** 2 / h2m * SIGMA ** 2 * const.e / const.k
RELAX = 0.10                              # angstrom, outward Ni shift
variants = {
    "thermal": [make_cell(SIZE, VACANCIES, SIGMA, s,
                          thermal=(thermal["Ni"], thermal["O"]))
                for s in seeds],
    "relaxed": [make_cell(SIZE, VACANCIES, SIGMA, s, relax=RELAX)
                for s in seeds]}
neglected = []
for r in (2.5, 2.8):
    for name, group in variants.items():
        result = [primitive_rings(network(f, box, m, r), m, 4)
                  for f, m, _ in group]
        neglected.append((name, r, [per_metal(result, n) for n in (2, 3, 4)]))
five = {r: len(primitive_rings(nets[r][0], cell_metal, 5)[5]) / metals
        for r in (2.5, 2.8)}

# --- report
print(f"random-graph cycles: primitive {verdicts[True]}, "
      f"split {verdicts[False]}")
print("brute-force ring counts summed over 2 Ni, n=2,3,4:",
      *[brute_total[n] for n in (2, 3, 4)])
print(f"bond {BOND} A, sigma {SIGMA} A, cell edge {SIZE * BOND:.2f} A")
print(f"cells {len(cells)}, Ni per cell {metals}, O per cell {oxygens}")
print("perfect NiO, rings per Ni, n=2..5:", *unit.values())
print("perfect folded cell, per Ni, n=2,3,4:",
      *[f"{torus[n] / metals:.2f}" for n in (2, 3, 4)])
for name, (lost, gained) in events.items():
    print(f"{name}: lost {lost}, gained {gained}")
print(f"deletion p={keep_p}: R2 {mean[0]:.3f} +- {error[0]:.3f}, "
      f"formula {dilution(keep_p)[0]:.3f}")
print(f"deletion p={keep_p}: R3 {mean[1]:.3f} +- {error[1]:.3f}, "
      f"formula {dilution(keep_p)[1]:.3f}")
print(f"bond-vector spread per component {spread:.4f} A")
p_mid, dp_mid = within(2.5, BOND, spread), density(2.5, BOND, spread)
print(f"at 2.5 A: p {p_mid:.4f}, dp/dr {dp_mid:.4f} per A")
print(f"square intact at 2.5 A: sampled {square_sampled:.4f}, "
      f"p^4 {square_formula:.4f}")
counted_slope = (per_metal(scan[2.6], 2) - per_metal(scan[2.4], 2)) / 0.2
print(f"dR2/dr at 2.5 A: formula {24 * both * p_mid**3 * dp_mid:.2f}, "
      f"counted over window {counted_slope:.2f} per A")
print(f"O-presence factors: two {both:.4f}, three {triple:.4f}")
print("cutoff A | O per Ni, formula | R2 R3 R4 | formula R2 R3")
for r, z, zf, counted, formula in table:
    tail = " ".join(f"{v:.3f}" for v in formula) if r <= 2.8 else "not used"
    print(f"{r:.1f} | {z:.3f} {zf:.3f} | "
          + " ".join(f"{v:.3f}" for v in counted) + " | " + tail)
print("window +-0.1 A: n, lost, gained, net %, turnover %")
for mid, n, lost, gained, net_change, turnover in windows:
    print(f"{mid:.1f} A: {n}, {lost}, {gained}, "
          f"{net_change:.1f}, {turnover:.1f}")
print(f"disordered cell 1 at 2.8 A: winding length W {winding} bonds")
print("cell 1 per Ni, n=2,3,4: images",
      *[f"{len(scan[2.8][0][n]) / metals:.3f}" for n in (2, 3, 4)],
      "folded", *[f"{len(fold_rings[n]) / metals:.3f}" for n in (2, 3, 4)])
for r in (2.5, 2.8):
    half = [abs(len(scan[r][0][n]) - len(scan[r][1][n])) / (2 * metals)
            for n in (2, 3, 4)]
    print(f"half difference of cells at {r} A, R2 R3 R4:",
          *[f"{v:.3f}" for v in half])
print(f"rough mode energies: Ni {mode['Ni']:.3f} eV, O {mode['O']:.3f} eV")
print(f"thermal width at {kelvin:.0f} K: Ni {thermal['Ni']:.4f} A, "
      f"O {thermal['O']:.4f} A")
print(f"frozen disorder equivalent: Ni {frozen['Ni']:.0f} K, "
      f"O {frozen['O']:.0f} K")
print(f"Ni shift away from vacancy in relaxed test {RELAX:.2f} A")
for name, r, values in neglected:
    print(f"{name} at {r} A, R2 R3 R4:", *[f"{v:.3f}" for v in values])
print(f"five-Ni rings per Ni, cell 1: {five[2.5]:.3f} at 2.5 A, "
      f"{five[2.8]:.3f} at 2.8 A")
print("every check passed")
```

Running it gives:

```
random-graph cycles: primitive 69, split 176
brute-force ring counts summed over 2 Ni, n=2,3,4: 17 31 5
bond 2.09 A, sigma 0.15 A, cell edge 12.54 A
cells 2, Ni per cell 108, O per cell 104
perfect NiO, rings per Ni, n=2..5: 6 8 0 0
perfect folded cell, per Ni, n=2,3,4: 6.00 9.00 12.00
missing bond: lost {2: 4, 3: 8, 4: 0}, gained {2: 0, 3: 6, 4: 0}
O vacancy: lost {2: 12, 3: 24, 4: 0, 5: 0}, gained {2: 0, 3: 0, 4: 3, 5: 0}
false diagonal: lost {2: 0, 3: 3, 4: 0}, gained {2: 6, 3: 12, 4: 6}
deletion p=0.9: R2 3.980 +- 0.034, formula 3.937
deletion p=0.9: R3 6.174 +- 0.062, formula 6.165
bond-vector spread per component 0.2121 A
at 2.5 A: p 0.9671, dp/dr 0.3475 per A
square intact at 2.5 A: sampled 0.8764, p^4 0.8748
dR2/dr at 2.5 A: formula 6.99, counted over window 7.08 per A
O-presence factors: two 0.9270, three 0.8920
cutoff A | O per Ni, formula | R2 R3 R4 | formula R2 R3
2.4 | 5.282 5.282 | 3.889 5.685 1.227 | 3.884 5.773
2.5 | 5.602 5.588 | 4.912 6.731 0.315 | 4.865 6.703
2.6 | 5.713 5.718 | 5.306 7.023 0.130 | 5.335 7.016
2.7 | 5.773 5.762 | 5.542 7.120 0.120 | 5.503 7.107
2.8 | 5.778 5.775 | 5.560 7.130 0.120 | 5.549 7.130
2.9 | 5.778 5.779 | 5.560 7.130 0.120 | not used
3.0 | 5.787 5.789 | 5.616 7.208 0.171 | not used
3.1 | 5.806 5.824 | 5.731 7.333 0.236 | not used
3.2 | 5.912 5.936 | 6.370 8.153 0.917 | not used
window +-0.1 A: n, lost, gained, net %, turnover %
2.5 A: 2, 0, 306, 28.8, 26.7
2.5 A: 3, 296, 585, 19.9, 48.6
2.5 A: 4, 252, 15, -348.5, 95.4
2.8 A: 2, 0, 4, 0.3, 0.3
2.8 A: 3, 6, 8, 0.1, 0.9
2.8 A: 4, 0, 0, 0.0, 0.0
3.1 A: 2, 0, 163, 13.2, 11.8
3.1 A: 3, 77, 281, 12.9, 19.5
3.1 A: 4, 2, 163, 315.7, 82.5
disordered cell 1 at 2.8 A: winding length W 6 bonds
cell 1 per Ni, n=2,3,4: images 5.556 7.111 0.111 folded 5.556 8.000 10.778
half difference of cells at 2.5 A, R2 R3 R4: 0.218 0.157 0.093
half difference of cells at 2.8 A, R2 R3 R4: 0.005 0.019 0.009
rough mode energies: Ni 0.020 eV, O 0.045 eV
thermal width at 300 K: Ni 0.0695 A, O 0.0643 A
frozen disorder equivalent: Ni 1466 K, O 2024 K
Ni shift away from vacancy in relaxed test 0.10 A
thermal at 2.5 A, R2 R3 R4: 4.532 6.519 0.495
relaxed at 2.5 A, R2 R3 R4: 4.935 6.722 0.324
thermal at 2.8 A, R2 R3 R4: 5.486 7.102 0.120
relaxed at 2.8 A, R2 R3 R4: 5.560 7.130 0.120
five-Ni rings per Ni, cell 1: 0.019 at 2.5 A, 0.000 at 2.8 A
every check passed
```
